# Star-of-David 1T-TaS2: supercell geometry and the unpaired electron: a numerical check

```python
"""
Star-of-David phase of monolayer 1T-TaS2.
Result under test: the supercell A1 = 3 a1 + a2, A2 = -a1 + 4 a2 has length
sqrt(13) a and rotation arctan(sqrt(3)/7); its 13-Ta stars tile the lattice;
each neutral star has 13 d electrons, so one is unpaired if it is low-spin.
a: Ta-Ta lattice constant; a1, a2: primitive vectors at 60 degrees;
U: repulsion of two electrons in the singly filled cluster orbital;
t, W: hopping between clusters and width of the resulting band;
J: exchange energy in H = sum(e n) - J S^2.
Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.special import gammaln
from pyscf.data.elements import charge

# ---------- geometry, lengths in units of a ----------
primitive = np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
coeff = np.array([[3, 1], [-1, 4]])
supercell = coeff @ primitive
lengths = np.linalg.norm(supercell, axis=1)
angle = np.degrees(np.arctan2(supercell[0, 1], supercell[0, 0]))
opening = np.degrees(np.arccos(supercell[0] @ supercell[1] / np.prod(lengths)))
assert np.allclose(lengths, np.sqrt(13), atol=1e-12)
assert abs(angle - np.degrees(np.arctan(np.sqrt(3) / 7))) < 1e-10
assert abs(opening - 60) < 1e-10


def integer_grid(limit):
    r = np.arange(-limit, limit + 1)
    return np.array([(m, n) for m in r for n in r])


grid = integer_grid(10)
sites = grid @ primitive
radius = np.linalg.norm(sites, axis=1)
same_length = sites[np.abs(radius - np.sqrt(13)) < 1e-9]
directions = np.degrees(np.arctan2(same_length[:, 1], same_length[:, 0])) % 60
assert len(same_length) == 12
assert np.sum(np.abs(directions - angle) < 1e-8) == 6
assert np.sum(np.abs(directions - (60 - angle)) < 1e-8) == 6

# Count lattice sites inside one supercell directly.
fraction = sites @ np.linalg.inv(supercell)
inside = np.all((fraction > -1e-9) & (fraction < 1 - 1e-9), axis=1)
n_ta = int(inside.sum())
assert n_ta == round(np.linalg.det(coeff))

# A star contains all sites closer than 1.8 a to its centre.
star = grid[radius < 1.8]
star_radius = radius[radius < 1.8]
n_inner = int(np.sum(np.abs(star_radius - 1) < 1e-9))
n_outer = int(np.sum(np.abs(star_radius - np.sqrt(3)) < 1e-9))
assert len(star) == n_ta == 1 + n_inner + n_outer
centres = integer_grid(12) @ supercell
distance = np.linalg.norm(sites[:, None] - centres[None], axis=2)
assert np.all(np.sum(distance < 1.8, axis=1) == 1)
labels = (star[:, 0] - 3 * star[:, 1]) % 13
assert sorted(labels) == list(range(13))
inner_labels = sorted(int(x) for x in labels[np.abs(star_radius - 1) < 1e-9])
assert inner_labels == sorted(x % 13 for x in (1, -1, 3, -3, 4, -4))

# ---------- electron count ----------
ta_valence = charge('Ta') - charge('Xe') - 14  # remove Xe core and 4f shell
s_valence = charge('S') - charge('Ne')


def d_count(ta_atoms, s_atoms):
    return ta_atoms * ta_valence + s_atoms * s_valence - 8 * s_atoms


def all_electrons(ta_atoms, s_atoms):
    return ta_atoms * charge('Ta') + s_atoms * charge('S')


n_s = 2 * n_ta
n_d = d_count(n_ta, n_s)
n_vacancy = d_count(n_ta, n_s - 1)
n_bilayer = d_count(2 * n_ta, 2 * n_s)
n_all = all_electrons(n_ta, n_s)
assert n_d % 2 == n_all % 2 == 1
assert n_vacancy % 2 == all_electrons(n_ta, n_s - 1) % 2 == 1
assert n_bilayer % 2 == all_electrons(2 * n_ta, 2 * n_s) % 2 == 0
pairs, unpaired = divmod(n_d, 2)


# ---------- many-electron tests ----------
def annihilators(modes):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign, unit = np.diag([1.0, -1.0]), np.eye(2)
    result = []
    for j in range(modes):
        op = np.eye(1)
        for k in range(modes):
            op = np.kron(op, sign if k < j else lower if k == j else unit)
        result.append(op)
    return result


def sector(matrix, number, electrons):
    keep = np.where(np.abs(np.diag(number) - electrons) < 1e-9)[0]
    return matrix[np.ix_(keep, keep)]


# Three orbitals stand for cluster orbitals 6, 7 and 8; spins alternate.
c = annihilators(6)
occ = [x.T @ x for x in c]
number = sum(occ)
s_plus = sum(c[2 * i].T @ c[2 * i + 1] for i in range(3))
s_z = sum(occ[2 * i] - occ[2 * i + 1] for i in range(3)) / 2
spin_squared = s_plus.T @ s_plus + s_z @ s_z + s_z
level_energy = sum(e * (occ[2 * i] + occ[2 * i + 1])
                   for i, e in enumerate((0.0, 0.4, 1.0)))
spin3 = sector(spin_squared, number, 3)
level3 = sector(level_energy, number, 3)


def ground_spin_squared(exchange):
    vector = np.linalg.eigh(level3 - exchange * spin3)[1][:, 0]
    return vector @ spin3 @ vector


low_spin_value = ground_spin_squared(0.2)
high_spin_value = ground_spin_squared(0.5)
assert abs(low_spin_value - 0.75) < 1e-8
assert abs(high_spin_value - 3.75) < 1e-8
low, high = 0.2, 0.5
for _ in range(30):
    middle = (low + high) / 2
    if ground_spin_squared(middle) < 2:
        low = middle
    else:
        high = middle
exchange_limit = (low + high) / 2
assert abs(exchange_limit - 1 / 3) < 1e-6

# Interacting electrons with generic time-reversal-even spin-orbit coupling.
rng = np.random.default_rng(13)
mixing = rng.normal(size=(3, 3)) * 0.15
one_body = np.kron(np.diag([0, 1.5, 3.0]) + mixing + mixing.T,
                   np.eye(2)).astype(complex)
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
for sigma in pauli:
    b = rng.normal(size=(3, 3)) * 0.2
    one_body += 1j * np.kron(b - b.T, sigma)
interacting = sum(one_body[i, j] * c[i].T @ c[j]
                  for i in range(6) for j in range(6))
interacting = interacting + 0.7 * sum(occ[2 * i] @ occ[2 * i + 1]
                                      for i in range(3))
odd_levels = np.linalg.eigvalsh(sector(interacting, number, 3))
even_levels = np.linalg.eigvalsh(sector(interacting, number, 2))
assert np.max(np.abs(odd_levels[1::2] - odd_levels[::2])) < 1e-10
assert even_levels[1] - even_levels[0] > 1e-3
spin_commutator = interacting @ spin_squared - spin_squared @ interacting
assert np.max(np.abs(spin_commutator)) > 1e-3  # spin is truly not conserved

# ---------- material example and neglected effects ----------
a_nm = 0.336
bandwidth = 0.045     # eV
repulsion = 0.3       # eV
temperature = 150.0   # K
gate_density = 1e13   # cm^-2
vacancy_fraction = 0.01

# Bandwidth from a periodic triangular patch with unit hopping.
size = 12
hopping = np.zeros((size**2, size**2))
for m in range(size):
    for n in range(size):
        for dm, dn in ((1, 0), (0, 1), (-1, 1)):
            i, j = m * size + n, (m + dm) % size * size + (n + dn) % size
            hopping[i, j] = hopping[j, i] = -1
band = np.linalg.eigvalsh(hopping)
width_ratio = band[-1] - band[0]
assert abs(width_ratio - 9) < 1e-10
t = bandwidth / width_ratio

# Double occupancy of two coupled clusters, by exact diagonalization.
c2 = annihilators(4)
n2 = [x.T @ x for x in c2]
double = n2[0] @ n2[1] + n2[2] @ n2[3]
hop = sum(c2[s].T @ c2[s + 2] + c2[s + 2].T @ c2[s] for s in (0, 1))
pair_h = sector(repulsion * double - t * hop, sum(n2), 2)
pair_ground = np.linalg.eigh(pair_h)[1][:, 0]
double_bond = pair_ground @ sector(double, sum(n2), 2) @ pair_ground
assert abs(double_bond / (4 * t**2 / repulsion**2) - 1) < 0.01
virtual_share = 24 * t**2 / repulsion**2

# Thermal share of empty or doubly filled clusters, without hopping.
kt = const.k * temperature / const.e
thermal_share = 1 / (1 + np.exp(repulsion / (2 * kt)))
clusters = 1e8
d = np.arange(5000)
log_weight = (-2 * gammaln(d + 1) - gammaln(clusters - 2 * d + 1)
              - 2 * d * np.log(2) - d * repulsion / kt)
weight = np.exp(log_weight - log_weight.max())
canonical_share = 2 * np.sum(d * weight) / np.sum(weight) / clusters
# The finite canonical ensemble differs by about 0.05 percent.
assert abs(canonical_share / thermal_share - 1) < 0.005

length_nm = lengths[0] * a_nm
area_nm2 = abs(np.linalg.det(supercell)) * a_nm**2
density = unpaired / (area_nm2 * 1e-14)
gate_change = gate_density * area_nm2 * 1e-14
vacancy_mean = vacancy_fraction * n_s
vacancy_share = 1 - (1 - vacancy_fraction)**n_s

print(f"Supercell length / a: {lengths[0]:.6f}")
print(f"Supercell rotation: {angle:.4f} degrees")
print(f"Angle between supercell vectors: {opening:.1f} degrees")
print(f"Lattice vectors of this length: {len(same_length)}")
print(f"Ta atoms per supercell: {n_ta}")
print(f"Star: centre 1, inner ring {n_inner}, outer ring {n_outer}")
print(f"S atoms per supercell: {n_s}")
print(f"Valence electrons per Ta: {ta_valence}")
print(f"Valence electrons per S: {s_valence}")
print(f"All valence electrons: {n_ta*ta_valence + n_s*s_valence}")
print(f"Electrons in filled S bands: {8*n_s}")
print(f"d electrons per star: {n_d}")
print(f"All electrons per supercell: {n_all}")
print(f"Electron pairs: {pairs}; left over: {unpaired}")
print(f"S^2 at weak exchange: {low_spin_value:.2f} hbar^2")
print(f"S^2 at strong exchange: {high_spin_value:.2f} hbar^2")
print(f"Low-spin limit J/(e8-e6): {exchange_limit:.4f}")
print(f"d electrons in a two-layer cell: {n_bilayer}")
print(f"Lattice constant a (rough input): {a_nm:.3f} nm")
print(f"Supercell length: {length_nm:.3f} nm")
print(f"Supercell area: {area_nm2:.3f} nm^2")
print(f"Unpaired-electron density: {density:.2e} cm^-2")
print(f"Flat-band width W (rough input): {bandwidth:.3f} eV")
print(f"Bandwidth / hopping: {width_ratio:.3f}")
print(f"Hopping t: {t:.4f} eV")
print(f"Repulsion U (rough input): {repulsion:.2f} eV")
print(f"Ratio U/W: {repulsion/bandwidth:.2f}")
print(f"Double occupancy per singlet bond: {double_bond:.3e}")
print(f"Virtual empty+double share, upper estimate: {virtual_share:.2e}")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kt:.5f} eV")
print(f"Thermal empty+double share without hopping: {thermal_share:.2e}")
print(f"Gate density: {gate_density:.1e} cm^-2")
print(f"Gate change per star: {gate_change:.3f} electrons")
print(f"S vacancy fraction: {100*vacancy_fraction:.1f} percent")
print(f"Mean S vacancies per supercell: {vacancy_mean:.2f}")
print(f"Supercells with an S vacancy: {100*vacancy_share:.1f} percent")
print(f"d-count with one S vacancy: {n_vacancy}")
print("tests ok")
```

Running it gives:

```
Supercell length / a: 3.605551
Supercell rotation: 13.8979 degrees
Angle between supercell vectors: 60.0 degrees
Lattice vectors of this length: 12
Ta atoms per supercell: 13
Star: centre 1, inner ring 6, outer ring 6
S atoms per supercell: 26
Valence electrons per Ta: 5
Valence electrons per S: 6
All valence electrons: 221
Electrons in filled S bands: 208
d electrons per star: 13
All electrons per supercell: 1365
Electron pairs: 6; left over: 1
S^2 at weak exchange: 0.75 hbar^2
S^2 at strong exchange: 3.75 hbar^2
Low-spin limit J/(e8-e6): 0.3333
d electrons in a two-layer cell: 26
Lattice constant a (rough input): 0.336 nm
Supercell length: 1.211 nm
Supercell area: 1.271 nm^2
Unpaired-electron density: 7.87e+13 cm^-2
Flat-band width W (rough input): 0.045 eV
Bandwidth / hopping: 9.000
Hopping t: 0.0050 eV
Repulsion U (rough input): 0.30 eV
Ratio U/W: 6.67
Double occupancy per singlet bond: 1.107e-03
Virtual empty+double share, upper estimate: 6.67e-03
Temperature: 150 K
Thermal energy kT: 0.01293 eV
Thermal empty+double share without hopping: 9.12e-06
Gate density: 1.0e+13 cm^-2
Gate change per star: 0.127 electrons
S vacancy fraction: 1.0 percent
Mean S vacancies per supercell: 0.26
Supercells with an S vacancy: 23.0 percent
d-count with one S vacancy: 15
tests ok
```
